Screened attraction between an oxygen vacancy and a trivalent dopant in ceria

**The problem**

Ceria, CeO2, has the fluorite structure. In the ionic picture it consists of Ce(4+) and O(2−) ions. Some of the cerium is replaced by a trivalent dopant M(3+), and some oxygen sites are vacant. A vacancy and a dopant sit on neighbouring sites, r = 0.234 nm apart. Describe the rest of the crystal as a uniform, linear, isotropic medium with static dielectric constant ε = 25.

Data: e²/(4πε₀) = 1.43996 eV nm. Here e is the positive elementary charge and ε₀ the vacuum permittivity. Interaction energies are zero at infinite separation, so attraction means a negative energy U. The binding energy is B = −U.

**Part (a). The charges that interact**

*Question.* Find the charges of the vacancy and of the dopant that enter their interaction. Show why the formal ionic charges are not used. For this part hold every ion fixed and leave out the dielectric response.

*Answer.* The perfect crystal is the reference, so a defect's charge is what the site now holds minus what it held before:

z_V = 0 − (−2) = +2

z_D = (+3) − (+4) = −1

To see that these charges set the interaction, let E₀ be the electrostatic energy of the perfect crystal. Let φ_V and φ_D be the potentials that the other ions of the perfect crystal produce at the two sites. Changing one site charge by z e adds z e times the potential there:

E(vacancy) = E₀ + z_V e φ_V

E(dopant) = E₀ + z_D e φ_D

When both are present, the dopant also feels the change made at the vacancy site:

E(both) = E₀ + z_V e φ_V + z_D e φ_D + z_V z_D e²/(4πε₀r)

The interaction is the energy of the two defects together, less the energies of making each alone:

U_bare = E(both) − E(vacancy) − E(dopant) + E₀

The terms in φ_V and φ_D cancel, and so does E₀, since it enters as 1 − 1 − 1 + 1 = 0. What remains is

U_bare = z_V z_D e²/(4πε₀r) = −2e²/(4πε₀r)

The sign is negative although the dopant is a positive ion: it is less positive than the ion it replaced. The pair keeps a net relative charge of +1, so neutrality of the crystal requires a second dopant for each vacancy.

**Part (b). The geometry**

*Question.* Put a cation at the origin of a cubic cell with lattice parameter a. Find the distances and numbers of the anion sites in the first two shells, and the value of a implied by r.

*Answer.* Seen from a cation, the anion sites have coordinates (a/4)(l, m, n) with l, m and n odd. The shortest vectors have all three equal to ±1. There are 2³ = 8 of them, at the distance

r₁ = (a/4)√(1 + 1 + 1) = √3 a/4

For the next shell one of the numbers becomes ±3. It can stand in three places, and there are eight choices of sign, which gives 24 sites at

r₂ = (a/4)√(1 + 1 + 9) = √11 a/4

Setting r₁ = r gives

a = 4r/√3 = 4 × 0.234 nm/√3 = 0.540 nm

and r₂ = 0.448 nm. The given separation is therefore that of nearest neighbours on ideal lattice sites, before the ions near the defects move.

**Part (c). What the medium does to the field energy**

*Question.* Free charges produce a field E₀ in vacuum. In the medium a polarization P appears, which costs an energy P²/(2ε₀χ) per volume, with χ the susceptibility. Find the P that minimizes the total energy density, and the minimum itself.

*Answer.* From here on E₀ denotes a field, no longer the crystal energy of part (a). In an infinite uniform medium the displacement D = ε₀E + P has the free charges as its sources. Only the curl-free part of P changes E. With χ uniform, a divergence-free part would add to the total cost of polarization without lowering the field energy, so it is zero at the minimum. We therefore take P free of curl. Then D is free of curl too, as E is. It has the same sources as ε₀E₀ and so equals it, and the field in the medium is

E = E₀ − P/ε₀

The energy density is that of the field plus the cost of polarizing:

w(P) = (ε₀/2)(E₀ − P/ε₀)² + P²/(2ε₀χ)

Its derivative with respect to P must vanish:

−(E₀ − P/ε₀) + P/(ε₀χ) = 0

The bracket is E, so P = ε₀χE. Inserting this in E = E₀ − P/ε₀ gives E = E₀ − χE, and hence

E = E₀/(1 + χ) = E₀/ε, with ε = 1 + χ

The second derivative, 1/ε₀ + 1/(ε₀χ), is positive, so this is a minimum. There

w_min = ε₀E²/2 + ε₀χE²/2 = ε₀εE²/2 = ε₀E₀²/(2ε)

The field falls by a factor ε, and its square by ε². The energy falls by only one factor ε, because part of the gain is spent on polarizing the medium. For ε = 25 the factor is 0.04.

The static ε includes the displacement of ions as well as of electrons, so the result assumes that the ions have had time to relax. Since the medium relaxes at fixed temperature, w is a free energy density.

**Part (d). The interaction of two charges**

*Question.* Use part (c) to find the interaction energy of charges q₁ and q₂ at separation r by integrating over the field.

*Answer.* Write the vacuum field as E₀ = E₁ + E₂. Then E₀² = E₁² + E₂² + 2E₁·E₂. The two squares are self-energies, which do not depend on r. The interaction is the cross term:

U = (ε₀/ε) ∫ E₁·E₂ dV

Place q₁ at the origin and q₂ at distance r along the polar axis. A field point has distance s from q₁ and polar angle θ, with u = cos θ. Its distance d from q₂ obeys

d² = s² + r² − 2sru

E₁ is radial, so only the radial component of E₂ is needed. The vector from q₂ to the field point has radial component s − ru, and therefore

E₁·E₂ = [q₁/(4πε₀s²)] × [q₂(s − ru)/(4πε₀d³)]

With dV = 2πs² ds du the factor s² cancels:

U = [q₁q₂/(8πε₀ε)] ∫du ∫ds (s − ru)/d³

Here u runs from −1 to 1 and s from 0 to ∞. Since the derivative of d with respect to s is (s − ru)/d, the integrand is the derivative of −1/d. At s = 0, d = r; as s → ∞, 1/d → 0. For each u < 1,

∫ds (s − ru)/d³ = 0 − (−1/r) = 1/r

The single direction u = 1 passes through q₂ but has no weight in the integral, whose singularities at the charges are integrable. Integration over u gives a factor 2, and

U = q₁q₂/(4πε₀εr)

With q₁ = +2e and q₂ = −e,

B = −U = 2e²/(4πε₀εr)

For ε → 1 this returns the bare attraction of part (a), and for r → ∞ it vanishes. As r → 0 it diverges, which marks the failure of point charges in a continuum, not a real infinite binding.

**Part (e). The numbers**

*Question.* Evaluate the bare and the screened attraction. How much binding is lost if the vacancy moves to the second shell?

*Answer.* Without the medium the attraction is

2 × 1.43996 eV nm/0.234 nm = 12.31 eV

The medium divides it by 25:

B = 12.31 eV/25 = 0.492 eV

The estimate is thus about **0.49 eV**, or 47 kJ/mol.

At fixed ε, B varies as 1/r. In the second shell it is smaller by the factor r₁/r₂ = √(3/11), which gives 0.257 eV. The loss is 0.235 eV, nearly half of B. This is a difference between two resting sites. The barrier for the jump between them also contains the energy of the saddle point, which this model does not supply.

**Part (f). The effect of temperature**

*Question.* Compare B with the thermal energy at 1000 K. Does the Boltzmann factor give the fraction of bound vacancies?

*Answer.* At 1000 K, kT = 0.0862 eV, so B/kT = 5.71. One site next to the dopant is then favoured over one distant site by

w = exp(B/kT) ≈ 300

This is a ratio for single sites, and distant sites may be far more numerous. Consider one dopant and one vacancy in a crystal with N anion sites, and neglect the attraction beyond the first shell. Eight sites have weight w and the other N − 8 have weight 1, so the bound fraction is

f = 8w/(8w + N − 8)

As T → 0 at fixed N, w grows without limit and f → 1. As T → ∞, w → 1 and f → 8/N, the value for random placement. Half the vacancies are bound when N − 8 = 8w. Dilution at fixed temperature therefore frees vacancies even though B is unchanged. The formula overestimates f, because the neglected attraction also favours sites farther out: at 1000 K the 24 sites of the second shell together carry about a fifth of the weight of the first shell, and in a crystal with thousands of anion sites the more distant shells together add more than the second shell does, because they hold so many sites. The formula is therefore only a rough guide to f.

Because U is a free energy, it is the right quantity in this factor. It equals the internal energy of association only if ε does not vary with temperature. Otherwise the internal energy at fixed r is

U − T dU/dT = U[1 + (T/ε) dε/dT]

since U is proportional to 1/ε.

**Part (g). How far the estimate can be trusted**

*Question.* Examine the inputs, the continuum assumption and the assumption of an isolated pair. Relate the result to doped ceria used as an electrolyte.

*Answer.* For small changes, B ∝ 1/(εr) gives

ΔB/B ≈ −Δε/ε − Δr/r

With r fixed, ε = 20 gives 0.615 eV and ε = 30 gives 0.410 eV. With ε fixed, r = 0.224 nm gives 0.514 eV and r = 0.244 nm gives 0.472 eV.

The continuum is the weaker point. Neighbouring oxygen sites are a/2 = 0.270 nm apart, farther than the two defects are from each other, and r is itself the shortest distance between ions in the ideal crystal. A dielectric constant defined as an average over many ions is thus being used where no ion lies between the two charges. To see what is at stake, suppose that only the electrons responded, with a rough dielectric constant of 5. At the same r the attraction would be 2.46 eV. This shows how much of the screening is owed to moving ions; it is not a proven upper limit for the real pair.

The values a ≈ 0.54 nm and ε ≈ 25 are typical of ceria. Electrolytes are commonly doped at roughly 10 to 20% of the cation sites and used at roughly 800 to 1000 K, so the isolated pair is the assumption they break. The cation density is 4/a³ = 25.35 nm⁻³. If a fraction x of these sites holds dopants, the cube that contains one dopant on average has the edge (4x/a³)^(−1/3). We use this edge as a measure of their mean spacing; in a random arrangement the nearest dopant is usually closer:

- For x = 0.1%, the spacing is 3.40 nm. The vacancy–dopant attraction at that distance is 0.034 eV, below kT at 1000 K.
- For x = 10%, the spacing is 0.73 nm and the attraction is 0.157 eV, about a third of B and above kT.

At 10% a vacancy that leaves one dopant is still under the influence of others, and B is no longer the cost of setting it free. The attraction to a single dopant at the mean spacing, 0.157 eV, shows that this influence is not negligible; the model does not give the net shift from all the surrounding defects.

The model also gives the same B for every trivalent dopant at the same r and ε. Dopant size, lattice strain and chemical bonding are left out, so it cannot rank dopants or decide whether a particular one prefers its vacancy in the first or the second shell. It supplies the electrostatic scale of association, a few tenths of an eV.
